# A neutral interface supercell can contain a charged oxide defect: verification in Python

```python
"""
A neutral Si/SiO2 supercell can contain a positive oxide donor and an electron
in silicon. Result under test: with donor charge q (units of e), the energy is
E(q)-E(0) = -(eps_D-E1)*q + w*q^2/2 + K*(q^2-q)/2 at vanishing hybridization.
eps_D: donor transition level; E1: lowest silicon slab level; w: electrostatic
feedback; K: curvature error of an approximate functional. The working donor
level is eps_D + K/2 - (w+K)*q. Coupling to silicon levels E_n is V_n.
Energies are in eV from the bulk silicon conduction edge, lengths in nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize

COUL = sc.e / sc.epsilon_0 * 1e9                 # e^2/eps0, eV nm
HB2M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # hbar^2/m_e, eV nm^2
K_OX, K_SI = 3.9, 11.7
M_LONG, M_TRANS, M_OX = 0.92, 0.19, 0.5
A_SI, T_SI, DEPTH, OUTER = 0.543, 2.0, 1.0, 1.0
EPS_D, V0, OFFSET, BREAKDOWN = 1.0, 0.01, 3.1, 10.0
REFL = (K_SI - K_OX) / (K_SI + K_OX)
orders = np.arange(1, 5)
E_SLAB = HB2M * np.pi**2 * orders**2 / (2 * M_LONG * T_SI**2)
V_SLAB = V0 * orders
E1 = E_SLAB[0]


def ground(level, energies, couplings):
    """Lowest energy and donor occupation by direct diagonalization."""
    h = np.diag(np.r_[level, energies])
    h[0, 1:] = h[1:, 0] = couplings
    values, vectors = np.linalg.eigh(h)
    return values[0], vectors[0, 0]**2


def donor_charge(eps, w, curvature=0.0, energies=E_SLAB, couplings=V_SLAB):
    assert w + curvature > 0                    # guarantees a unique solution

    def residual(q):
        level = eps + curvature / 2 - (w + curvature) * q
        return 1 - ground(level, energies, couplings)[1] - q
    return brentq(residual, 0, 1, xtol=1e-14)


def truncated_sum(height, n):
    """Unit square lattice minus uniform background, in a finite square."""
    i = np.arange(-n, n + 1)
    r = np.sqrt(i[:, None]**2 + i[None, :]**2 + height**2)
    if height == 0:
        r[n, n] = np.inf                        # omit the donor itself
    a = n + 0.5
    root = np.sqrt(2 * a*a + height**2)
    background = 8 * a * np.log((a + root) / np.sqrt(a*a + height**2))
    if height > 0:
        background -= 4 * height * np.arctan(a*a / (height * root))
    return np.sum(1 / r) - background


def lattice_sum(height):
    """Remove the leading inverse-size truncation error."""
    n1, n2 = 100, 200
    a1, a2 = n1 + 0.5, n2 + 0.5
    return (a2*truncated_sum(height, n2) - a1*truncated_sum(height, n1))/(a2-a1)


def feedback(side):
    silicon_path = T_SI * (1/3 + 5/(8*np.pi**2))
    planar = COUL / side**2 * (DEPTH/K_OX + silicon_path/K_SI)
    lateral = COUL/(4*np.pi*K_OX*side) * (
        lattice_sum(0.0) - REFL*lattice_sum(2*DEPTH/side))
    return planar, lateral


# Two-level occupation against diagonalization, on both sides of resonance.
def two_level(delta, v):
    return 0.5 * (1 - delta/np.sqrt(delta**2 + 4*v**2))


for delta in (-0.9, -0.03, 0.0, 0.02, 0.9):
    direct = ground(delta, np.array([0.0]), np.array([V0]))[1]
    assert abs(direct - two_level(delta, V0)) < 1e-12

# Secular equation and occupation for several silicon levels.
strong = 5 * V_SLAB


def secular(energy):
    return energy - EPS_D - np.sum(strong**2/(energy - E_SLAB))


root_energy = brentq(secular, -5, E1 - 1e-9, xtol=1e-14)
root_occ = 1/(1 + np.sum(strong**2/(root_energy - E_SLAB)**2))
direct_energy, direct_occ = ground(EPS_D, E_SLAB, strong)
assert abs(root_energy - direct_energy) < 1e-10
assert abs(root_occ - direct_occ) < 1e-9
v_scan = np.array([0.04, 0.01, 0.0025])
n_scan = np.array([ground(EPS_D, E_SLAB, v*orders)[1] for v in v_scan])
assert np.all(np.diff(n_scan) < 0)
assert abs(n_scan[-1]/(v_scan[-1]/(EPS_D-E1))**2 - 1) < 0.01

# Hard-wall slab levels and wall slopes from finite differences.
points = 1000
dz = T_SI/(points + 1)
kin = HB2M/(2*M_LONG*dz**2)
fd_e, fd_v = eigh_tridiagonal(np.full(points, 2*kin), np.full(points-1, -kin),
                              select='i', select_range=(0, 3))
assert np.allclose(fd_e, E_SLAB, rtol=1e-4)
assert np.allclose(abs(fd_v[0]/fd_v[0, 0]), orders, rtol=1e-3)

# Planar feedback from a charge density and its integrated potential.
side4, side8 = 4*A_SI/np.sqrt(2), 8*A_SI/np.sqrt(2)
planar4, lateral4 = feedback(side4)
planar8, lateral8 = feedback(side8)
z = np.linspace(0, T_SI, 20001)
density = 2/T_SI*np.sin(np.pi*z/T_SI)**2


def running_integral(f):
    return np.r_[0, np.cumsum((f[1:]+f[:-1])*np.diff(z)/2)]


field_fraction = 1 - running_integral(density)
potential_drop = DEPTH/K_OX + running_integral(field_fraction)/K_SI
mean_drop = np.sum((density*potential_drop)[:-1])*(z[1]-z[0])
assert abs(COUL/side8**2*mean_drop/planar8 - 1) < 1e-6

# Lattice sums against zeta functions and a reciprocal-space sum.
half = mp.mpf('0.5')
beta_half = (mp.zeta(half, 0.25) - mp.zeta(half, 0.75))/2
assert abs(lattice_sum(0.0) - float(4*mp.zeta(half)*beta_half)) < 1e-5
height = 2*DEPTH/side8
idx = np.arange(-12, 13)
g = 2*np.pi*np.sqrt(idx[:, None]**2 + idx[None, :]**2)
g = g[g > 0]
assert abs(lattice_sum(height) - np.sum(2*np.pi/g*np.exp(-g*height))) < 1e-5

# Silicon image response from a finite-difference Poisson equation.
step, half_width = 0.01, 8.0
nodes = np.arange(-800, 801)*step
wave = 2*np.pi/side8
source = int(round((half_width-DEPTH)/step))


def site_potential(k_right):
    faces = np.where((nodes[:-1]+step/2) < 0, K_OX, k_right)
    left, right = np.r_[K_OX, faces], np.r_[faces, k_right]
    bands = np.zeros((3, len(nodes)))
    bands[0, 1:] = -faces/step**2
    bands[2, :-1] = -faces/step**2
    bands[1] = (left+right)/step**2 + wave**2*(left+right)/2
    rhs = np.zeros(len(nodes))
    rhs[source] = 1/step
    return solve_banded((1, 1), bands, rhs)[source]


image_fd = site_potential(K_SI) - site_potential(K_OX)
image_formula = -REFL*np.exp(-2*wave*DEPTH)/(2*K_OX*wave)
assert abs(image_fd/image_formula - 1) < 2e-3

# Self-consistent donor charges and direct total-energy minimization.
w4, w8 = planar4 + lateral4, planar8 + lateral8
q4, q8 = donor_charge(EPS_D, w4), donor_charge(EPS_D, w8)
K_ERR, EPS_LOW = 1.0, E1 - 0.2
q_false = donor_charge(EPS_LOW, w8, K_ERR)


def minimized_charge(eps, w, curvature):
    def total_energy(x):
        c = x/np.linalg.norm(x)
        q = 1 - c[0]**2
        return (eps*c[0]**2 + np.sum(E_SLAB*c[1:]**2)
                + 2*c[0]*np.sum(V_SLAB*c[1:])
                + w*q*q/2 + curvature*(q*q-q)/2)
    start = np.array([0.8, -0.5, -0.05, -0.03, -0.02])
    x = minimize(total_energy, start, method='BFGS', options={'gtol': 1e-7}).x
    return 1 - x[0]**2/np.dot(x, x)


assert abs(minimized_charge(EPS_D, w4, 0) - q4) < 2e-4
assert abs(minimized_charge(EPS_D, w8, 0) - q8) < 2e-4
assert abs(minimized_charge(EPS_LOW, w8, K_ERR) - q_false) < 2e-4
weak_q4 = (EPS_D-E1)/w4
weak_false = (EPS_LOW-E1+K_ERR/2)/(w8+K_ERR)
tiny = V_SLAB/100
assert abs(donor_charge(EPS_D, w4, couplings=tiny) - weak_q4) < 1e-3
assert abs(donor_charge(EPS_LOW, w8, K_ERR, couplings=tiny)-weak_false) < 1e-3
donation4, donation8 = E1-EPS_D+w4/2, E1-EPS_D+w8/2
donation_false = E1-EPS_LOW+w8/2
q_low_straight = donor_charge(EPS_LOW, w8)
assert donation8 < 0 and q8 > 0.99
assert 0.1 < q4 < 0.9
assert donation_false > 0 and q_false > 0.1 and q_low_straight < 0.02
level4, level8 = EPS_D-w4*q4, EPS_D-w8*q8
assert abs(level4-E1) < 3*V0

# Rough sizes of omitted effects. The outer-surface image energy is the value
# for an isolated donor, with the response of the silicon left out.
# In these periodic cells it is far smaller, about
# 0.0001 eV (4x4) and 0.003 eV (8x8), so the donation energies that include it
# are upper estimates and the charges lower ones.
fill4 = 2*np.pi*HB2M/(4*M_TRANS*side4**2)
fill8 = 2*np.pi*HB2M/(4*M_TRANS*side8**2)
mesh = 400
kk = 2*np.pi*np.arange(-mesh//2, mesh//2)/(mesh*side8)
band = HB2M*(kk[:, None]**2+kk[None, :]**2)/(2*M_TRANS)
assert abs(4*np.sum(band < fill8)/mesh**2 - 1) < 0.01
surface = (K_OX-1)/(K_OX+1)*COUL/(16*np.pi*K_OX*OUTER)
q4_adverse = min(1, (EPS_D-E1)/(w4+fill4+2*surface))
q8_adverse = min(1, (EPS_D-E1)/(w8+fill8+2*surface))
margin4, margin8 = donation4+fill4/2+surface, donation8+fill8/2+surface
assert margin8 < 0 and q8_adverse > 0.99 and q4_adverse > 0.1
folded = HB2M*(2*np.pi/side8)**2/(2*M_TRANS)
q8_folded = donor_charge(EPS_D, w8, energies=np.r_[E_SLAB, E_SLAB+folded],
                         couplings=np.r_[V_SLAB, 2*V_SLAB])
assert abs(q8_folded-q8) < 0.01
other_valley = HB2M*np.pi**2/(2*M_TRANS*T_SI**2)
decay = np.exp(-DEPTH*np.sqrt(2*M_OX*(OFFSET-EPS_D)/HB2M))
thermal = sc.k*300/sc.e
field4 = 10*q4*COUL/(K_OX*side4**2)
field8 = 10*q8*COUL/(K_OX*side8**2)

print(f"Inputs: relative permittivity SiO2 {K_OX}, Si {K_SI}")
print(f"Masses/m_e: Si long {M_LONG}, Si trans {M_TRANS}, oxide {M_OX}")
print(f"Si lattice constant {A_SI} nm; slab thickness {T_SI} nm")
print(f"Donor depth {DEPTH} nm; oxide beyond donor {OUTER} nm")
print(f"Donor level {EPS_D} eV; coupling v {V0} eV; band offset {OFFSET} eV")
print("Slab levels E1..E4:", np.round(E_SLAB, 3), "eV")
print(f"Donor level above E1: {EPS_D-E1:.3f} eV")
for delta in (-0.9, 0.0, 0.9):
    print(f"Two-level: D={delta:+.1f} eV, n_D={two_level(delta, V0):.6f}")
for v, n in zip(v_scan, n_scan):
    print(f"No feedback: v={v:.4f} eV, n_D={n:.3e}")
print(f"Lattice sum S'(0), unit cell side: {lattice_sum(0.0):.4f}")
print(f"Image factor r: {REFL:.3f}")
rows = [("4x4", side4, planar4, lateral4, w4, q4, donation4, level4, field4),
        ("8x8", side8, planar8, lateral8, w8, q8, donation8, level8, field8)]
for name, side, pl, lat, w, q, energy, level, field in rows:
    print(f"{name}: side {side:.3f} nm, area {side**2:.3f} nm^2")
    print(f"{name}: donor density {1e14/side**2:.2e} cm^-2")
    print(f"{name}: w_pl {pl:.3f}, w_lat {lat:.3f}, w {w:.3f} eV")
    print(f"{name}: donor charge {q:.4f} e, occupation {1-q:.2e}")
    print(f"{name}: full-donation energy {energy:.3f} eV")
    print(f"{name}: final donor level minus E1 {level-E1:.4f} eV")
    print(f"{name}: oxide field {field:.2f} MV/cm")
print(f"Rough oxide breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"False case: eps_D-E1 {EPS_LOW-E1:.3f} eV, K {K_ERR:.1f} eV")
print(f"False case: neutral eigenvalue-E1 {EPS_LOW-E1+K_ERR/2:.3f} eV")
print(f"False case: self-consistent charge {q_false:.4f} e")
print(f"False case: charge with K=0 {q_low_straight:.2e} e")
print(f"False case: full-donation energy {donation_false:.3f} eV")
print(f"Band-filling Fermi energy: 4x4 {fill4:.3f}, 8x8 {fill8:.3f} eV")
print(f"Outer-surface image energy, isolated donor, Si response left out: {surface:.3f} eV")
print(f"Donation energy with both, upper estimate: 4x4 {margin4:.3f}, 8x8 {margin8:.3f} eV")
print(f"Charge with both, lower estimate: 4x4 {q4_adverse:.3f}, 8x8 {q8_adverse:.3f} e")
print(f"8x8 first folded lateral energy: {folded:.3f} eV")
print(f"8x8 charge including folded levels: {q8_folded:.4f} e")
print(f"Lowest level of other Si valleys: {other_valley:.3f} eV")
print(f"Tunnelling amplitude factor over donor depth: {decay:.2e}")
print(f"Thermal energy at 300 K: {thermal:.4f} eV")
print("no test failed")
```

Running it gives:

```
Inputs: relative permittivity SiO2 3.9, Si 11.7
Masses/m_e: Si long 0.92, Si trans 0.19, oxide 0.5
Si lattice constant 0.543 nm; slab thickness 2.0 nm
Donor depth 1.0 nm; oxide beyond donor 1.0 nm
Donor level 1.0 eV; coupling v 0.01 eV; band offset 3.1 eV
Slab levels E1..E4: [0.102 0.409 0.92  1.635] eV
Donor level above E1: 0.898 eV
Two-level: D=-0.9 eV, n_D=0.999877
Two-level: D=+0.0 eV, n_D=0.500000
Two-level: D=+0.9 eV, n_D=0.000123
No feedback: v=0.0400 eV, n_D=2.237e-03
No feedback: v=0.0100 eV, n_D=1.250e-04
No feedback: v=0.0025 eV, n_D=7.757e-06
Lattice sum S'(0), unit cell side: -3.9003
Image factor r: 0.500
4x4: side 1.536 nm, area 2.359 nm^2
4x4: donor density 4.24e+13 cm^-2
4x4: w_pl 2.487, w_lat -0.938, w 1.549 eV
4x4: donor charge 0.5753 e, occupation 4.25e-01
4x4: full-donation energy -0.123 eV
4x4: final donor level minus E1 0.0064 eV
4x4: oxide field 11.32 MV/cm
8x8: side 3.072 nm, area 9.435 nm^2
8x8: donor density 1.06e+13 cm^-2
8x8: w_pl 0.622, w_lat -0.473, w 0.148 eV
8x8: donor charge 0.9998 e, occupation 1.80e-04
8x8: full-donation energy -0.824 eV
8x8: final donor level minus E1 0.7495 eV
8x8: oxide field 4.92 MV/cm
Rough oxide breakdown field: 10 MV/cm
False case: eps_D-E1 -0.200 eV, K 1.0 eV
False case: neutral eigenvalue-E1 0.300 eV
False case: self-consistent charge 0.2676 e
False case: charge with K=0 5.31e-03 e
False case: full-donation energy 0.274 eV
Band-filling Fermi energy: 4x4 0.267, 8x8 0.067 eV
Outer-surface image energy, isolated donor, Si response left out: 0.055 eV
Donation energy with both, upper estimate: 4x4 0.065, 8x8 -0.736 eV
Charge with both, lower estimate: 4x4 0.466, 8x8 1.000 e
8x8 first folded lateral energy: 0.839 eV
8x8 charge including folded levels: 0.9998 e
Lowest level of other Si valleys: 0.495 eV
Tunnelling amplitude factor over donor depth: 5.25e-03
Thermal energy at 300 K: 0.0259 eV
no test failed
```
